# How hydrogen–steam mixtures set the oxygen chemical potential

**Q.** You propose to hold an oxide surface at an oxygen pressure of $10^{-18}$ bar by passing hydrogen and steam over it. You pump nothing away, and the gas is full of oxygen atoms bound in water. In what sense is the oxygen pressure low?

**A.** What a solid responds to is the free energy that its surroundings give up along with one oxygen atom. The lower this is, the harder the atom is to take. A pressure of O$_2$ is one way of stating that free energy. So the first task is to find it for a gas of H$_2$ and H$_2$O, and to ask about O$_2$ afterwards.

Let the gas and a solid share a vessel at temperature $T$ and fixed volume. I assume that the solid exchanges oxygen but takes up no hydrogen, and that it forms no hydroxide or volatile product. An oxygen atom can then enter the solid by

$$\mathrm{H_2O}+\text{solid}\rightleftharpoons \mathrm{O(solid)}+\mathrm{H_2}.$$

One such event changes the numbers of molecules by $dN_{\rm H_2O}=-1$ and $dN_{\rm H_2}=+1$, and the oxygen content of the solid by $+1$. With $F_s$ the free energy of the solid, $N_s$ its number of oxygen atoms, and $\mu_i=\partial F/\partial N_i$ for the gases, the total free energy changes by

$$dF=\frac{\partial F_s}{\partial N_s}-\mu_{\rm H_2O}+\mu_{\rm H_2}.$$

At equilibrium neither direction lowers $F$, so $dF=0$. The solid is at the oxygen chemical potential

$$\mu_{\rm O}\equiv\frac{\partial F_s}{\partial N_s}=\mu_{\rm H_2O}-\mu_{\rm H_2}.\tag{1}$$

**Q.** There is no O$_2$ in that argument. How can it then give an O$_2$ pressure?

**A.** It needs none, and this matters later. Now let O$_2$ be present too, and let all three gases react. At fixed $T$ and volume, $F$ is a minimum subject to conserved atom numbers, which for the gas alone are

$$N_{\rm H}=2N_{\rm H_2O}+2N_{\rm H_2},\qquad N_{\rm O}=N_{\rm H_2O}+2N_{\rm O_2}.$$

Introduce multipliers $\lambda_{\rm H}$ and $\lambda_{\rm O}$ for the two constraints. Setting the derivative of $F-\lambda_{\rm H}N_{\rm H}-\lambda_{\rm O}N_{\rm O}$ with respect to each molecule number to zero gives

$$\mu_{\rm H_2O}=2\lambda_{\rm H}+\lambda_{\rm O},\qquad \mu_{\rm H_2}=2\lambda_{\rm H},\qquad \mu_{\rm O_2}=2\lambda_{\rm O}.$$

Inserting these in $dF=\sum_i\mu_i\,dN_i$ gives $dF=\lambda_{\rm H}dN_{\rm H}+\lambda_{\rm O}dN_{\rm O}$. Thus $\lambda_{\rm O}$ is the free energy of adding one oxygen atom at fixed hydrogen content. Subtracting the second condition from the first, and halving the third, gives

$$\mu_{\rm O}=\mu_{\rm H_2O}-\mu_{\rm H_2}=\tfrac12\mu_{\rm O_2}.\tag{2}$$

The first equality requires oxygen exchange through water. The second requires O$_2$ to be equilibrated as well. If it is not, we can still name the O$_2$ pressure that would have the same $\mu_{\rm O}$; it is then a label for $\mu_{\rm O}$, not a reading of the gas.

**Q.** Chemical potentials depend on pressure. Must I control the total pressure to fix $\mu_{\rm O}$?

**A.** Not for ideal gases. For $N$ molecules of mass $m$ in volume $V$ the partition function is $Z=Q^N/N!$, with

$$Q=V\left(\frac{2\pi mkT}{h^2}\right)^{3/2}q_{\rm rot}\,q_{\rm vib}\,g\,e^{-\varepsilon/kT}.$$

Here $\varepsilon$ is the ground level including zero-point energy, $q_{\rm vib}$ is counted from that level, and $g$ is the electronic degeneracy, 3 for triplet O$_2$ and 1 for the others. Stirling's formula gives $F=-kT(N\ln Q-N\ln N+N)$, and therefore $\mu=-kT\ln(Q/N)$. Replace $V/N$ by $kT/p$ and split off a standard pressure $p^\circ=1$ bar:

$$\mu=\mu^\circ(T)+kT\ln\frac{p}{p^\circ},$$

$$\mu^\circ=\varepsilon-kT\ln\left[\left(\frac{2\pi mkT}{h^2}\right)^{3/2}\frac{kT}{p^\circ}\,q_{\rm rot}q_{\rm vib}g\right].$$

For harmonic vibrations of quanta $\hbar\omega_j$, $q_{\rm vib}=\prod_j(1-e^{-\hbar\omega_j/kT})^{-1}$. For classical rigid rotors, $q_{\rm rot}=kT/(\sigma B)$ for a linear molecule and $\sqrt{\pi(kT)^3/(ABC)}/\sigma$ for water. $A$, $B$, $C$ are rotational constants as energies, and $\sigma=2$ for all three molecules. Nuclear-spin factors are left out because they cancel between H$_2$ and H$_2$O.

In (1) the two logarithms combine:

$$\mu_{\rm O}=\mu^\circ_{\rm H_2O}-\mu^\circ_{\rm H_2}+kT\ln r,\qquad r=\frac{p_{\rm H_2O}}{p_{\rm H_2}}.\tag{3}$$

Diluting the mixture with inert gas, or expanding it at fixed $r$, multiplies both pressures by the same factor and leaves $\mu_{\rm O}$ unchanged. Two controls remain: $T$ and $r$.

**Q.** Then give me the equivalent O$_2$ pressure, with the factors of two in view.

**A.** Equate (3) to half the O$_2$ chemical potential:

$$\mu^\circ_{\rm H_2O}-\mu^\circ_{\rm H_2}+kT\ln r=\tfrac12\mu^\circ_{\rm O_2}+\tfrac12kT\ln\frac{p_{\rm O_2}}{p^\circ}.$$

For the reaction $\mathrm{H_2}+\frac12\mathrm{O_2}\to\mathrm{H_2O}$ define $\Delta G^\circ=\mu^\circ_{\rm H_2O}-\mu^\circ_{\rm H_2}-\frac12\mu^\circ_{\rm O_2}$ and $K=e^{-\Delta G^\circ/kT}$. Moving $\frac12\mu^\circ_{\rm O_2}$ to the left and multiplying by $2/kT$,

$$\ln\frac{p_{\rm O_2}}{p^\circ}=2\ln r+\frac{2\Delta G^\circ}{kT}=2\ln r-2\ln K,$$

$$p_{\rm O_2}=p^\circ\left(\frac{r}{K}\right)^2.\tag{4}$$

The square arises because one O$_2$ molecule supplies two atoms. The oxygen activity $p_{\rm O_2}/p^\circ$ is small when $K$ is large, even at $r=1$. Water binds oxygen strongly, and hydrogen is there to receive it.

**Q.** A large $K$ is easily asserted. What does a first-principles calculation give?

**A.** I use PBE0/def2-TZVP energies at MP2/cc-pVDZ geometries, with MP2 harmonic frequencies. Molecular total energies are in hartree and all other energies in eV, the natural scale for $\mu_{\rm O}$. The electronic reaction energy is

$$-76.377079+1.168166+\tfrac12(150.233428)=-0.092199\ \text{hartree},$$

or $-2.509$ eV. Zero-point energy adds $+0.266$ eV, because water has more vibrational energy than the molecules it replaces. The ground-level reaction energy is thus $-2.243$ eV.

Take the zero of $\mu_{\rm O}$ as half the ground level of O$_2$, and the zero for hydrogen as the ground level of H$_2$. At 1000 K the standard chemical potentials of H$_2$, O$_2$ and H$_2$O are then $-1.4174$, $-2.2038$ and $-4.2815$ eV. Therefore

$$\Delta G^\circ=-4.2815+1.4174+1.1019=-1.762\ \text{eV}.$$

With $kT=0.08617$ eV, $K=e^{20.45}=7.6\times10^8$. At $r=1$ equation (3) gives $\mu_{\rm O}=-4.2815+1.4174=-2.864$ eV, and (4) gives $p_{\rm O_2}=1.7\times10^{-18}$ bar.

For $r=10^{-3}$, $kT\ln r=-0.595$ eV. This lowers $\mu_{\rm O}$ to $-3.459$ eV and $p_{\rm O_2}$ by six decades, to $1.7\times10^{-24}$ bar. For comparison, O$_2$ alone at a chosen vacuum value of $10^{-13}$ bar has $\mu_{\rm O}=-2.392$ eV at this temperature. The mixture with equal pressures lies 0.47 eV below it.

**Q.** You print several digits. How many survive a change of functional?

**A.** For the pressure, not even the first. If the reaction energy is shifted by $d$ with vibrations and geometry unchanged, $\Delta G^\circ$ shifts by $d$, and (4) multiplies $p_{\rm O_2}$ by $e^{2d/kT}$. PBE gives a reaction energy of $-2.348$ eV, so relative to PBE0 $d=+0.161$ eV. The factor is $e^{2(0.1614)/0.08617}=42$, and the PBE pressure at $r=1$ is $7.3\times10^{-17}$ bar.

The difference between two functionals is not a bound on the error of either. The measured enthalpy of formation of steam at 0 K, $-238.9$ kJ/mol, corresponds to a ground-level reaction energy of $-2.476$ eV, which is 0.233 eV below the PBE0 value. Using it would lower the pressure at $r=1$ by a factor of about 200, to roughly $8\times10^{-21}$ bar. The correction is larger than the change from PBE0 to PBE and has the opposite sign. This gap is not the error of the functional alone: it also contains the errors of the finite basis, the geometry and the harmonic zero-point energy. The classical treatment of rotation is a small matter here: explicit level sums at 1000 K exceed the classical $q_{\rm rot}$ by 2.9% for H$_2$, 0.07% for O$_2$ and 0.45% for H$_2$O. Using them would multiply $K$ by $1.0045/(1.0287\sqrt{1.0007})=0.976$ and raise $p_{\rm O_2}$ by 5%.

The solid can be compared with the gas without an O$_2$ energy. Equation (1) needs the energies of H$_2$O and H$_2$ on the same absolute scale as the solid. The energy of O$_2$ enters when $\mu_{\rm O}$ is referred to half an O$_2$ molecule or translated into $p_{\rm O_2}$. In the first case it cancels again, provided that the solid is referred to the same zero.

**Q.** Return to the number. At $10^{-24}$ bar there may be no O$_2$ molecule in the whole furnace. Can a pressure carried by less than one molecule mean anything?

**A.** As a mean, yes. The mean number in a volume $V$ is $p_{\rm O_2}V/kT$. In one litre at 1000 K this is about $1.3\times10^4$ for $r=1$, but 0.013 for $r=10^{-3}$. In the latter case an equilibrated litre would usually hold no O$_2$ at a given instant.

The concern would be serious if $\mu_{\rm O}$ were defined by counting O$_2$. It is defined by the change in free energy when one oxygen atom is added, which water and hydrogen set. Removing or adding one atom changes $N_{\rm H_2O}$ by one and $N_{\rm H_2}$ by one the other way, so by (3) $\mu_{\rm O}$ moves by about

$$kT\left(\frac1{N_{\rm H_2O}}+\frac1{N_{\rm H_2}}\right).$$

For $10^5$ molecules of each, this is $2\times10^{-5}\,kT$.

This can be tested without assuming mass action or Stirling's formula. For fixed atom numbers, sum the canonical partition function over every allowed number of O$_2$ molecules, and obtain $\mu_{\rm O}$ from the change of $-kT\ln Z$ with oxygen content. With 200,000 molecules of H$_2$ and H$_2$O together, at a total pressure of 1 bar and $r=1$ at 1000 K, the sum gives $\mu_{\rm O}=-2.864$ eV, as (3) does. The mean O$_2$ number in that small vessel is $3.5\times10^{-13}$, in agreement with (4).

**Q.** Statistics aside, chemistry needs collisions. Who delivers the oxygen?

**A.** Not O$_2$. The flux onto a surface is the density $p/kT$ times the mean inward velocity:

$$\frac{p}{kT}\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}dv
=\frac{p}{kT}\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
=\frac{p}{\sqrt{2\pi mkT}}.$$

At $r=1$ and 1000 K, an area of 0.1 nm$^2$ waits on average about a hundred years between O$_2$ impacts with the PBE0 energy, about three years with the PBE energy, and nearly thirty thousand years with the measured reaction energy. At a steam pressure of 0.5 bar the same area receives $9.8\times10^7$ water molecules per second. Of the three gases considered here, water and hydrogen must therefore carry the exchange. A real mixture at 1000 K also holds OH radicals, many decades more abundant than O$_2$, and traces of O atoms. Both are left out of this model. They are far too scarce beside water to change $r$, but O$_2$ is not the only minor carrier of oxygen.

These are impact rates, not reaction rates. If water fails to dissociate on the surface, or if diffusion in the solid is slow, the gas has a well-defined $\mu_{\rm O}$ that the solid has not reached. Equation (1) is a statement about equilibrium and gives no time for reaching it.

**Q.** Show me a case in which this low $\mu_{\rm O}$ does something a vacuum does not.

**A.** Take independent surface sites, each empty or holding one oxygen atom. Let $g$ be the free energy of filling a site, on the same zero as $\mu_{\rm O}$. The two states have weights $1$ and $e^{-(g-\mu_{\rm O})/kT}$, so the filled fraction is

$$\theta=\frac{e^{-(g-\mu_{\rm O})/kT}}{1+e^{-(g-\mu_{\rm O})/kT}}=\frac1{1+e^{(g-\mu_{\rm O})/kT}}.\tag{5}$$

Choose the round model value $g=-3.0$ eV at 1000 K. At $r=1$ the exponent is $(-3.0+2.8641)/0.08617=-1.58$, and $\theta=0.83$. At $r=10^{-3}$ it is $+5.33$, and $\theta=0.005$. In O$_2$ at $10^{-13}$ bar it is $-7.06$, and $\theta=0.999$. At equilibrium the dry mixture clears the sites, while the vacuum leaves them filled.

Half filling requires $\mu_{\rm O}=g$. From (3),

$$r_{1/2}=\exp\left[\frac{g-(\mu^\circ_{\rm H_2O}-\mu^\circ_{\rm H_2})}{kT}\right]=e^{-1.58}=0.21,$$

equivalent to $7.4\times10^{-20}$ bar of O$_2$. The ratio inherits the error of the reaction energy. With the measured value $\mu_{\rm O}$ is 0.233 eV lower at every $r$, so $r_{1/2}$ becomes about 3 and the coverage at $r=1$ about 0.25. The contrast between the dry mixture and the vacuum remains. The coverage formula was also tested against an explicit sum over filled sites and gas molecules in which O$_2$ was forbidden altogether. They agree, which confirms for this model that the first equality in (2) needs no O$_2$.

**Q.** A real gas line leaks. One part per million of air-derived oxygen is twelve decades above your $10^{-18}$ bar. Does it not ruin everything?

**A.** It would in an inert gas: a leak of $\delta=10^{-6}$ bar O$_2$ would simply give $p_{\rm O_2}=10^{-6}$ bar. In the mixture, each O$_2$ consumes two H$_2$ and makes two H$_2$O. At fixed volume and temperature, with $x$ the O$_2$ pressure left at equilibrium,

$$r'=\frac{p_{\rm H_2O}+2\delta-2x}{p_{\rm H_2}-2\delta+2x}\approx\frac{p_{\rm H_2O}+2\delta}{p_{\rm H_2}-2\delta}.\tag{6}$$

The approximation holds when $2x$ is small compared with both the numerator and the remaining hydrogen. For 1 bar of gas at $r=1$, the ratio becomes $0.500002/0.499998=1.00001$, and $p_{\rm O_2}$ is unchanged to the digits worth quoting. At $r=10^{-3}$, $r'=0.001002$ and $p_{\rm O_2}$ rises by 0.4%.

There are two limits. In nominally dry hydrogen the leak makes its own steam, so $r$ cannot fall below about $2\delta/p_{\rm H_2}$. And if $2\delta$ reaches $p_{\rm H_2}$, the hydrogen is used up and the protection ends. All this presumes that the leaked O$_2$ burns before it reaches the solid.

The general resistance to such changes follows from (4). Let $C=p_{\rm H_2O}+p_{\rm H_2}$ be fixed, and let $O=p_{\rm H_2O}+2p_{\rm O_2}$ be the oxygen content in pressure units. Then $p_{\rm H_2O}=Cr/(1+r)$, and from (3) $d\ln r=d\mu_{\rm O}/kT$. Hence

$$\frac{dp_{\rm H_2O}}{d\ln r}=\frac{Cr}{(1+r)^2}=\frac{p_{\rm H_2O}p_{\rm H_2}}{C},\qquad
\frac{dp_{\rm O_2}}{d\ln r}=2p_{\rm O_2},$$

$$kT\frac{dO}{d\mu_{\rm O}}=\frac{p_{\rm H_2O}p_{\rm H_2}}{p_{\rm H_2O}+p_{\rm H_2}}+4p_{\rm O_2}.\tag{7}$$

For $r=1$ at 1 bar and 1000 K, the first term is 0.25 bar and the second $6.9\times10^{-18}$ bar. Here the first is the buffer. It is largest at $r=1$ for given $C$ and weakens toward either pure gas.

**Q.** What happens at the pure-steam end? Equation (4) sends $p_{\rm O_2}$ to infinity as hydrogen is removed from the feed.

**A.** There $r$ can no longer be read from the feed, because steam makes its own hydrogen. Dissociation of pure steam yields $p_{\rm H_2}=2p_{\rm O_2}$. If it is weak, $p_{\rm H_2O}$ stays near its initial value. Equation (4) is equivalent to $K=(p_{\rm H_2O}/p_{\rm H_2})(p^\circ/p_{\rm O_2})^{1/2}$, so

$$2K\,p_{\rm O_2}^{3/2}=p_{\rm H_2O}\,(p^\circ)^{1/2},$$

$$p_{\rm O_2}=p^\circ\left(\frac{p_{\rm H_2O}}{2Kp^\circ}\right)^{2/3}.\tag{8}$$

For 1 bar of steam at 1000 K this is $7.6\times10^{-7}$ bar with the PBE0 energy, and about $1.2\times10^{-7}$ bar with the measured reaction energy. Here the total pressure does matter, since it changes the equilibrium ratio. Equation (4) remains true with the actual $r$; the feed ratio may replace it when the hydrogen made by dissociation is small compared with both the hydrogen and the steam supplied.

A hot case shows the difference. Start from 200,000 molecules of pure steam at 3000 K, in the fixed volume where they would exert 1 bar if none dissociated. The canonical sum gives 150,213 H$_2$O, 49,787 H$_2$ and 24,893 O$_2$ molecules on average. The feed ratio was infinite, while the actual one is 3.0, and with it (4) reproduces the O$_2$ count. This checks the counting within a three-molecule model. It does not describe real steam at 3000 K, because H, O and OH radicals are left out.

**Q.** So heating spoils the method. At what temperature does the equivalent O$_2$ pressure cease to be lower than that of a good vacuum?

**A.** It depends on $r$ and on the vacuum chosen for comparison. Differentiate the logarithm of (4) at fixed $r$. Since $d\Delta G^\circ/dT=-\Delta S^\circ$ and $dT/d(1/T)=-T^2$,

$$\frac{d(\Delta G^\circ/T)}{d(1/T)}=\Delta G^\circ+\frac1T(-T^2)(-\Delta S^\circ)=\Delta G^\circ+T\Delta S^\circ=\Delta H^\circ,$$

$$\frac{d\ln p_{\rm O_2}}{d(1/T)}=\frac{2\Delta H^\circ}{k}.\tag{9}$$

The computed $\Delta H^\circ$ at 1000 K is $-2.340$ eV, so $p_{\rm O_2}$ rises with temperature. The rise per kelvin is $-2\Delta H^\circ/(kT^2)=4.68/(0.08617\times1000)=0.054$ in $\ln p_{\rm O_2}$. An error of 10 K changes the equivalent pressure by a factor of about 1.7, as much as an error of about 30% in $r$ would.

At $r=1$ the pressure climbs from $4\times10^{-34}$ bar at 600 K to $1.4\times10^{-10}$ bar at 1500 K. It passes the vacuum value of $10^{-13}$ bar near 1250 K; above that, equal pressures of steam and hydrogen give a higher oxygen activity than this vacuum. With $r=10^{-3}$ the crossing moves to about 1830 K. Both temperatures belong to the PBE0 model and inherit its energy error; with the measured reaction energy each would be more than 100 K higher. At these temperatures the vacuum value serves only as a benchmark activity: near 1830 K, O$_2$ at $10^{-13}$ bar is in equilibrium with several hundred times as much atomic oxygen, so it no longer describes a gas of O$_2$ alone. The numerical output lists the intermediate temperatures.

Meanwhile $\mu_{\rm O}$ at $r=1$ falls on heating, from $-2.598$ eV at 600 K to $-3.221$ eV at 1500 K, although $p_{\rm O_2}$ rises. There is no contradiction: $\ln(p_{\rm O_2}/p^\circ)$ is twice the negative difference $\mu_{\rm O}-\frac12\mu^\circ_{\rm O_2}$ divided by $kT$. Most of the rise comes from the growing $kT$: with the difference held at its 600 K value, $p_{\rm O_2}$ would still climb 20 of the 23.5 decades. The rest comes because $\frac12\mu^\circ_{\rm O_2}$ falls faster than $\mu_{\rm O}$, which shrinks the difference. To compare a solid at different temperatures one therefore needs $\mu_{\rm O}$ together with the solid's own free energy at each temperature; the equivalent pressure alone does not decide whether it oxidizes.

## Calculated quantities

```
H2: bond 75.44 pm; wavenumbers 4501 cm^-1
H2: E(PBE0) -1.168166, E(PBE) -1.165903 hartree
H2: rotational constants 7.2868 meV
O2: bond 123.15 pm; wavenumbers 1426 cm^-1
O2: E(PBE0) -150.233428, E(PBE) -150.248688 hartree
O2: rotational constants 0.1723 meV
H2O: bond 96.44 pm; wavenumbers 1679 3854 3974 cm^-1
H2O: E(PBE0) -76.377079, E(PBE) -76.376516 hartree
H2O: rotational constants 3.1646 1.8476 1.1665 meV
H2O angle: 101.93 degrees
Reaction energy PBE0: -2.5089 eV
Reaction energy PBE: -2.3475 eV
Zero-point change: 0.2662 eV
Ground-level reaction energy PBE0: -2.2427 eV
Quantum/classical rotor sums at 1000 K, H2 O2 H2O: 1.0287 1.0007 1.0045
kT at 1000 K: 0.08617 eV
mu0 at 1000 K, H2 O2 H2O: -1.4174 -2.2038 -4.2815 eV
dG0 and dH0 at 1000 K: -1.7622 -2.3404 eV
K at 1000 K: 7.604e+08
r=1, 1000 K: mu_O -2.8641 eV, p_O2 1.729e-18 bar
r=1, 1000 K: mean O2 number per litre 1.253e+04
r=0.001, 1000 K: mu_O -3.4594 eV, p_O2 1.729e-24 bar
r=0.001, 1000 K: mean O2 number per litre 1.253e-02
Table: T (K), K, mu_O at r=1 (eV), p_O2 at r=1 and r=0.001 (bar)
600 4.796e+16 -2.5981 4.347e-34 4.347e-40
800 6.601e+11 -2.7288 2.295e-24 2.295e-30
1000 7.604e+08 -2.8641 1.729e-18 1.729e-24
1200 8.129e+06 -3.0038 1.513e-14 1.513e-20
1500 8.471e+04 -3.2214 1.394e-10 1.394e-16
Canonical count, r=1, 1000 K: mu_O -2.8641 eV
Canonical mean O2 number, 200000 H2+H2O molecules: 3.459e-13
Canonical count at 3000 K, H2O H2 O2: 150213 49787 24893
O2 vacuum 1e-13 bar, 1000 K: mu_O -2.3916 eV
p_O2 equals vacuum value at r=1: T = 1252 K
p_O2 equals vacuum value at r=0.001: T = 1827 K
Time between O2 hits on 0.1 nm^2, r=1, 1000 K: 1.245e+02 years
H2O hits on 0.1 nm^2 at 0.5 bar, 1000 K: 9.815e+07 per s
Pure steam, 1 bar, 1000 K: p_O2 7.562e-07 bar
Leak 1e-06 bar O2, 1 bar gas, r=1: new r 1.00001, p_O2 1.729e-18 bar
Leak 1e-06 bar O2, 1 bar gas, r=0.001: new r 0.001002, p_O2 1.736e-24 bar
Buffer terms, r=1, 1 bar, 1000 K: steam-hydrogen 0.25, O2 6.918e-18 bar
Sites g=-3.0 eV: coverage r=1 0.8288, r=0.001 4.818e-03
Same sites in O2 vacuum: coverage 0.99914
Half coverage at r = 0.207, p_O2 7.380e-20 bar
PBE minus PBE0 reaction energy: 0.1614 eV
PBE p_O2 at r=1, 1000 K: 7.319e-17 bar, factor 42.3
```
